**Transition time to an ion-ion afterglow: closed formula against transport equations**

The program tests the time at which the electron fraction r = n_e/p of a cold electronegative slab plasma falls to r* = (D₊ + D₋)/(D_e − D₋), where negative-ion escape in the quasineutral model reaches half its ion-ion rate. Here D₊, D₋ and D_e are the diffusivities of positive ions, negative ions and electrons, ν is the attachment frequency, and W = 2D₊(π/2L)² is the positive-ion wall-loss rate while electrons control the field, for half gap L. A finite-volume solution, with the field found from zero net current, is asserted to agree with the closed results for the transition time, ion density, escape ratio, potential drop and electron share of the wall flux. Quadrature of rates built from the fluxes is asserted to reproduce the closed time for five attachment frequencies, and the error of the small-r* limit is asserted to shrink as D_e grows. For the example the formula gives 308.05 μs and the transport solution 308.06 μs. Attachment alone would take 581 μs and wall loss alone 2288 μs. Recombination with a coefficient of 10⁻¹³ m³/s moves the transition to 314 μs, and one different set of starting profiles moves it to 329 μs.

## Program and output

```python
"""Transition time to an ion-ion afterglow in a cold electronegative slab plasma.

Result under test: with r = electron density / positive-ion density,
  dr/dt = -r [nu + W (1-r)/(rs+r)],
  W = 2 Dp (pi/2L)^2,   rs = (Dp+Dn)/(De-Dn),
and the time to reach r = rs (where negative-ion escape in the quasineutral
model is half its ion-ion value) is
  t = (rs/B) ln(r0/rs) + W(1+rs)/(B C) ln[(B+C r0)/(B+C rs)],
  B = W + nu rs,   C = nu - W.
Dp, Dn, De: diffusivities of positive ions, negative ions, electrons;
nu: attachment frequency; L: half gap; all species have one temperature.
The independent road is a finite-volume solution of the transport equations,
with the field found at each face from zero net current.
"""
import numpy as np
from scipy.constants import e as q_e, epsilon_0
from scipy.integrate import quad, solve_ivp

L = 0.025            # half gap, m
T_V = 0.03           # common temperature, V
Dp, Dn, De = 0.020, 0.025, 50.0   # m^2/s
nu = 1.0e4           # attachment frequency, 1/s
p0 = 1.0e16          # initial central positive-ion density, m^-3
r0 = 0.3             # initial electron fraction
k_rec = 1.0e-13      # recombination coefficient for the side test, m^3/s

kappa = (np.pi / (2 * L))**2
W = 2 * kappa * Dp
rs = (Dp + Dn) / (De - Dn)


def time_to(r, att, r_star=rs):
    """Closed-form time for the electron fraction to fall from r0 to r."""
    B = W + att * r_star
    C = att - W
    return (r_star / B * np.log(r0 / r)
            + W * (1 + r_star) / (B * C)
            * np.log((B + C * r0) / (B + C * r)))


def leading_time(att):
    return np.log(1 + (att - W) * r0 / W) / (att - W)


def field_factor(r):
    """Field in units of the electron Boltzmann field."""
    return 1 - 2 * Dp / (Dp + Dn) * rs / (rs + r)


# ---- Finite-volume transport model, densities in units of p0 ----
N = 60
h = L / N
x = h * np.arange(N)             # the wall node has zero density
width = np.full(N, h)
width[0] = h / 2


def face_fluxes(neg, ele):
    """Fluxes of negative ions, electrons, positive ions; and eE/kT."""
    neg = np.append(neg, 0.0)
    ele = np.append(ele, 0.0)
    pos = neg + ele
    gn, ge, gp = (np.diff(a) / h for a in (neg, ele, pos))
    mn, me, mp = ((a[1:] + a[:-1]) / 2 for a in (neg, ele, pos))
    u = (Dp * gp - Dn * gn - De * ge) / (Dp * mp + Dn * mn + De * me)
    return (-Dn * (gn + mn * u), -De * (ge + me * u),
            -Dp * (gp - mp * u), u)


def run_transport(neg_start, ele_start, recombination=0.0):
    def rhs(t, y):
        neg, ele = y[:N], y[N:]
        fn, fe, _, _ = face_fluxes(neg, ele)
        div_n = np.diff(np.concatenate(([0.0], fn))) / width
        div_e = np.diff(np.concatenate(([0.0], fe))) / width
        rec = recombination * p0 * neg * (neg + ele)
        return np.concatenate((-div_n + nu * ele - rec, -div_e - nu * ele))

    def reached(t, y):
        total_e = np.dot(width, y[N:])
        return total_e / (total_e + np.dot(width, y[:N])) - rs
    reached.terminal = True
    reached.direction = -1
    sol = solve_ivp(rhs, (0, 20 * time_to(rs, nu)),
                    np.concatenate((neg_start, ele_start)), method="BDF",
                    rtol=1e-7, atol=1e-10, events=reached)
    assert len(sol.t_events[0]) == 1
    y = sol.y_events[0][0]
    return sol.t_events[0][0], y[:N], y[N:]


shape = np.cos(np.pi * x / (2 * L))
t_star = time_to(rs, nu)
t_num, neg, ele = run_transport((1 - r0) * shape, r0 * shape)
assert abs(t_num / t_star - 1) < 1e-3

# Positive-ion density at the transition
B, C = W + nu * rs, nu - W
p_ratio = np.exp(-W * t_star) * (
    r0 * (B + C * rs) / (rs * (B + C * r0)))**(
    W * rs * Dp / ((Dp + Dn) * B))
p_num = neg[0] + ele[0]
assert abs(p_num / p_ratio - 1) < 1e-3

# Escape of negative ions relative to the same ions without electrons
fn, fe, fp, u = face_fluxes(neg, ele)
fn_free = face_fluxes(neg, np.zeros(N))[0]
escape = fn[-1] / fn_free[-1]
assert abs(escape - 0.5) < 2e-3

# Electron share of the negative charge reaching the wall
def electron_share(r):
    return De * r / (De * r + Dn * (1 - r))


share_num = fe[-1] / fp[-1]
assert abs(share_num - electron_share(rs)) < 2e-3

# Potential drop from centre to 0.9 L
log_drop = -np.log(np.cos(0.45 * np.pi))
drop_num = T_V * h * np.sum(u[:int(round(0.9 * N))])
drop_star = field_factor(rs) * T_V * log_drop
assert abs(drop_num / drop_star - 1) < 5e-3


# ---- Closed time against quadrature of rates built from the fluxes ----
def ratio_rate(r, att):
    charge = np.array([1.0, -1.0, -1.0])
    diff = np.array([Dp, Dn, De])
    dens = np.array([1.0, 1 - r, r])
    u_rel = np.sum(charge * diff * dens) / np.sum(diff * dens)
    loss = kappa * diff * dens * (1 - charge * u_rel)
    return -loss[2] - att * r + r * loss[0]


scan = []
for att in (1e1, 1e2, 1e3, 1e4, 1e5):
    t_quad = quad(lambda s: -np.exp(s) / ratio_rate(np.exp(s), att),
                  np.log(rs), np.log(r0), epsabs=0, epsrel=1e-10,
                  limit=200)[0]
    assert abs(time_to(rs, att) / t_quad - 1) < 1e-7
    scan.append((att, time_to(rs, att), leading_time(att)))

# ---- Small-rs limit: the error must vanish as De grows ----
errors = []
for factor in (1, 100, 10000):
    small = (Dp + Dn) / (factor * De - Dn)
    errors.append(abs(time_to(small, nu, small) / leading_time(nu) - 1))
assert errors[1] < errors[0] / 5 and errors[2] < errors[1] / 5

# ---- Single-process times, and the claim that coupling is faster ----
t_attach = np.log(r0 / rs) / nu
t_wall = time_to(rs, 0.0)
assert t_star < min(t_attach, t_wall)

# ---- Space charge implied by the field at the transition ----
charge_density = epsilon_0 * field_factor(rs) * T_V * kappa / q_e
ne_star = rs * p_ratio * p0
charge_fraction = charge_density / ne_star
assert charge_fraction < 0.02
edge = L - 2 * L / np.pi * np.arccos(charge_fraction**(1 / 3))

# ---- Effects left out of the closed result ----
t_rec, _, _ = run_transport((1 - r0) * shape, r0 * shape, k_rec)
assert abs(t_rec / t_star - 1) < 0.2
flat = 1 - (x / L)**4
core = (1 - (x / L)**2)**2
total = np.dot(width, shape)
flat *= r0 * total / np.dot(width, flat)
core *= (1 - r0) * total / np.dot(width, core)
t_profile, _, _ = run_transport(core, flat)

print(f"half gap L = {L*100:.2f} cm")
print(f"temperature kT/e = {T_V*1e3:.1f} mV")
print(f"Dp, Dn, De = {Dp:.3f}, {Dn:.3f}, {De:.1f} m^2/s")
print(f"attachment frequency nu = {nu:.3e} 1/s")
print(f"initial central ion density p0 = {p0:.2e} m^-3")
print(f"initial electron fraction r0 = {r0:.3f}")
print(f"kappa = {kappa:.2f} m^-2")
print(f"W = {W:.2f} 1/s")
print(f"critical fraction r* = {rs:.4e}")
print(f"B = {B:.2f} 1/s, C = {C:.2f} 1/s")
term1 = rs / B * np.log(r0 / rs)
print(f"first term of t* = {term1*1e6:.2f} us")
print(f"second term of t* = {(t_star-term1)*1e6:.2f} us")
print(f"t* closed form = {t_star*1e6:.2f} us")
print(f"t* transport solution = {t_num*1e6:.2f} us")
print(f"t* small-r* limit = {leading_time(nu)*1e6:.2f} us")
print(f"attachment alone to r* = {t_attach*1e6:.2f} us")
print(f"wall loss alone to r* = {t_wall*1e6:.1f} us")
for r in (0.1, 0.03, 0.01, 0.003, rs, rs / 10, rs / 100):
    print(f"time at r = {r:.3e}: {time_to(r, nu)*1e6:.2f} us")
for name, r in (("start", r0), ("transition", rs)):
    rate = -ratio_rate(r, nu) / r
    print(f"decay rate of r at {name} = {rate:.4e} 1/s")
print(f"decay rate of r for r -> 0 = {nu + W/rs:.4e} 1/s")
for name, r in (("start", r0), ("transition", rs), ("ion-ion", 0.0)):
    print(f"field factor F, {name} = {field_factor(r):.4f}")
    print(f"drop to 0.9 L, {name} = "
          f"{field_factor(r)*T_V*log_drop*1e3:.2f} mV")
print(f"drop at transition, transport = {drop_num*1e3:.2f} mV")
print(f"relative escape at start = {rs/(rs+r0):.3e}")
print(f"relative escape at t*, transport = {escape:.4f}")
print(f"electron share of wall flux, start = {electron_share(r0):.5f}")
print(f"electron share of wall flux, t* = {electron_share(rs):.4f}")
print(f"p(t*)/p0 closed, transport = {p_ratio:.5f}, {p_num:.5f}")
print(f"central electron density at t* = {ne_star:.3e} m^-3")
print(f"central charge/electron density at t* = {charge_fraction:.2e}")
print(f"charge equals electrons at {edge*1e3:.2f} mm from wall")
for att, full, lead in scan:
    print(f"nu = {att:.0e} 1/s: t* = {full*1e6:.1f} us, "
          f"limit {lead*1e6:.1f} us")
print(f"limit error, De x 1, 100, 10000 = "
      f"{errors[0]:.2e}, {errors[1]:.2e}, {errors[2]:.2e}")
print(f"recombination coefficient tried = {k_rec:.1e} m^3/s")
print(f"t* with recombination = {t_rec*1e6:.2f} us")
print(f"t* with flat electrons, core ions = {t_profile*1e6:.2f} us")
print("verified")
```

Output:

```
half gap L = 2.50 cm
temperature kT/e = 30.0 mV
Dp, Dn, De = 0.020, 0.025, 50.0 m^2/s
attachment frequency nu = 1.000e+04 1/s
initial central ion density p0 = 1.00e+16 m^-3
initial electron fraction r0 = 0.300
kappa = 3947.84 m^-2
W = 157.91 1/s
critical fraction r* = 9.0045e-04
B = 166.92 1/s, C = 9842.09 1/s
first term of t* = 31.34 us
second term of t* = 276.72 us
t* closed form = 308.05 us
t* transport solution = 308.06 us
t* small-r* limit = 302.83 us
attachment alone to r* = 580.86 us
wall loss alone to r* = 2288.1 us
time at r = 1.000e-01: 101.84 us
time at r = 3.000e-02: 196.13 us
time at r = 1.000e-02: 255.45 us
time at r = 3.000e-03: 290.87 us
time at r = 9.005e-04: 308.05 us
time at r = 9.005e-05: 324.94 us
time at r = 9.005e-06: 337.82 us
decay rate of r at start = 1.0367e+04 1/s
decay rate of r at transition = 9.7607e+04 1/s
decay rate of r for r -> 0 = 1.8537e+05 1/s
field factor F, start = 0.9973
drop to 0.9 L, start = 55.51 mV
field factor F, transition = 0.5556
drop to 0.9 L, transition = 30.92 mV
field factor F, ion-ion = 0.1111
drop to 0.9 L, ion-ion = 6.18 mV
drop at transition, transport = 30.90 mV
relative escape at start = 2.993e-03
relative escape at t*, transport = 0.5000
electron share of wall flux, start = 0.99883
electron share of wall flux, t* = 0.6432
p(t*)/p0 closed, transport = 0.95358, 0.95358
central electron density at t* = 8.586e+12 m^-3
central charge/electron density at t* = 4.23e-04
charge equals electrons at 1.20 mm from wall
nu = 1e+01 1/s: t* = 2259.5 us, limit 2230.3 us
nu = 1e+02 1/s: t* = 2039.5 us, limit 2012.6 us
nu = 1e+03 1/s: t* = 1152.3 us, limit 1134.6 us
nu = 1e+04 1/s: t* = 308.1 us, limit 302.8 us
nu = 1e+05 1/s: t* = 49.8 us, limit 52.6 us
limit error, De x 1, 100, 10000 = 1.72e-02, 1.03e-03, 1.90e-05
recombination coefficient tried = 1.0e-13 m^3/s
t* with recombination = 313.99 us
t* with flat electrons, core ions = 328.77 us
verified
```
